# Band mass and the resistivity–mean-free-path product in interconnect metals: a program that tests the result

```python
"""
Result under test: for a fixed Fermi surface of area S, where the surface and
the free paths |v| tau on it both have cubic symmetry,
    rho * lambda = 12 pi^3 hbar / (e^2 S),
with lambda the area average of |v| tau. Band mass and speed drop out.
Uniform scaling v -> s v changes rho * tau by 1/s instead.
Model bands: E_j = -2 t_j (cos kx + cos ky + cos kz - c_j), k in units 1/a,
energies from the Fermi level. c > 1: electron pocket; c < -1: hole pocket.
rho: resistivity, tau: relaxation time, v: band velocity, d: film thickness.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, kB, m_e = const.e, const.hbar, const.k, const.m_e
PREF = e**2 / (4 * np.pi**3 * hbar)
a = 0.24e-9
T_LIGHT, T_HEAVY = 1.0, 0.4          # hopping energies, eV
C_LIGHT, C_HEAVY = 1.2, -1.4
TAU = 12e-15
D_FILM = 20e-9
T_USE = 400.0


def pocket(c, n=64):
    """Points k on the closed surface sum(cos k) = c > 1, and solid angles."""
    x, w = np.polynomial.legendre.leggauss(n)
    ct = (x + 1) / 2                 # upper half; weights count both halves
    phi = (np.arange(2 * n) + 0.5) * np.pi / n
    CT, PH = np.meshgrid(ct, phi, indexing="ij")
    ST = np.sqrt(1 - CT**2)
    rhat = np.stack([ST * np.cos(PH), ST * np.sin(PH), CT], -1).reshape(-1, 3)
    omega = np.repeat(w * np.pi / n, 2 * n)
    lo = np.zeros(len(rhat))
    hi = np.pi / np.abs(rhat).max(axis=1)
    for _ in range(48):
        mid = (lo + hi) / 2
        inside = np.cos(mid[:, None] * rhat).sum(axis=1) > c
        lo = np.where(inside, mid, lo)
        hi = np.where(inside, hi, mid)
    return ((lo + hi) / 2)[:, None] * rhat, omega


def elements(k, omega, grad):
    """Surface elements from the solid angles and the energy gradient."""
    r = np.linalg.norm(k, axis=1)
    g = np.linalg.norm(grad, axis=1)
    return r**3 * omega * g / np.abs((grad * k).sum(axis=1))


def volume(c):
    k, omega = pocket(c)
    return (np.linalg.norm(k, axis=1)**3 * omega).sum() / 3


def area(c, n=64):
    k, omega = pocket(c, n)
    return elements(k, omega, np.sin(k)).sum()


def zone_histogram(m, width=0.001):
    """Zone sum sorted by u = sum(cos k): state volume and |grad u| volume."""
    q = (np.arange(m) + 0.5) * np.pi / m
    cq, sq = np.cos(q), np.sin(q)**2
    u = cq[:, None, None] + cq[None, :, None] + cq[None, None, :]
    g = np.sqrt(sq[:, None, None] + sq[None, :, None] + sq[None, None, :])
    nb = int(round(6 / width))
    idx = np.minimum(((u + 3) / width).astype(np.int32), nb - 1).ravel()
    cell = 8 * (np.pi / m)**3
    states = np.bincount(idx, minlength=nb) * cell
    slopes = np.bincount(idx, weights=g.ravel(), minlength=nb) * cell
    return -3 + (np.arange(nb) + 0.5) * width, states, slopes


# ---- Test: displaced sea and zone-sum area against surface integrals ----
hist = zone_histogram(200)
hist_coarse = zone_histogram(150)
c_test, w_test, step = 1.8, 0.04, 0.8
surf_sigma = surf_area = 0.0
for x in np.arange(-20, 21) * step:
    k, om = pocket(c_test - w_test * x, 40)
    s = np.sin(k)
    dS = elements(k, om, s)
    weight = step * expit(x) * expit(-x)
    surf_sigma += weight * (dS * s[:, 0]**2 / np.linalg.norm(s, axis=1)).sum()
    surf_area += weight * dS.sum()
nx, ny, shift = 160, 80, 1e-4
kx = -np.pi + (np.arange(nx) + 0.5) * 2 * np.pi / nx
ky = (np.arange(ny) + 0.5) * np.pi / ny
cyz = np.cos(ky)[:, None] + np.cos(ky)[None, :]


def sea(kxs):
    return expit((np.cos(kxs)[:, None, None] + cyz - c_test) / w_test)


moved = (sea(kx - shift) - sea(kx + shift)) / (2 * shift)
zone_sigma = (np.sin(kx)[:, None, None] * moved).sum()
zone_sigma *= (2 * np.pi / nx) * 4 * (np.pi / ny)**2
u, _, slopes = hist
occ = expit((u - c_test) / w_test)
zone_area = (slopes * occ * (1 - occ)).sum() / w_test
err_sigma = abs(zone_sigma / surf_sigma - 1)
err_area = abs(zone_area / surf_area - 1)
assert err_sigma < 1e-4
assert err_area < 1e-3

# ---- Test: same surface, uneven speeds, gradient taken numerically ----
k1, om1 = pocket(C_LIGHT)
S1 = area(C_LIGHT)


def uneven_ratio(factor, uniform_path=False):
    """3 * sigma_xx / (area * mean path), equal to 1 if the law holds."""
    def energy(k):
        return -(np.cos(k).sum(axis=1) - C_LIGHT) * factor(k)
    h = 1e-4
    grad = np.stack([(energy(k1 + h * ax) - energy(k1 - h * ax)) / (2 * h)
                     for ax in np.eye(3)], -1)
    speed = np.linalg.norm(grad, axis=1)
    dS = elements(k1, om1, grad)
    tau = 1 / speed if uniform_path else np.ones_like(speed)
    mean_path = (dS * speed * tau).sum() / dS.sum()
    return 3 * (dS * grad[:, 0]**2 * tau / speed).sum() / (S1 * mean_path)


def cubic_factor(k):
    return np.exp(0.5 * np.cos(k).prod(axis=1))


def uniaxial_factor(k):
    return np.exp(0.5 * np.cos(k[:, 2]))


ratio_cubic = uneven_ratio(cubic_factor)
ratio_uniax = uneven_ratio(uniaxial_factor)
ratio_uniax_path = uneven_ratio(uniaxial_factor, True)
assert abs(ratio_cubic - 1) < 1e-4
assert abs(ratio_uniax - 1) > 0.01
assert abs(ratio_uniax_path - 1) < 1e-4

# ---- Test: density of states against the derivative of pocket volume ----
s1 = np.sin(k1)
dos_surface = (elements(k1, om1, s1) / np.linalg.norm(s1, axis=1)).sum()
dos_volume = (volume(C_LIGHT - 1e-3) - volume(C_LIGHT + 1e-3)) / 2e-3
assert abs(dos_surface / dos_volume - 1) < 1e-3

# ---- Two-sheet metal ----
k2, om2 = pocket(abs(C_HEAVY))
s2 = np.sin(k2)
dS_all = np.concatenate([elements(k1, om1, s1), elements(k2, om2, s2)]) / a**2
S_total = dS_all.sum()
rholam_law = 12 * np.pi**3 * hbar / (e**2 * S_total)


class Metal:
    def __init__(self, t1, t2, tau=None, path=None):
        self.v = np.concatenate([t1 * s1, t2 * s2]) * 2 * e * a / hbar
        self.speed = np.linalg.norm(self.v, axis=1)
        self.tau = tau if path is None else path / self.speed
        self.base = PREF * dS_all * self.v[:, 0]**2 * self.tau / self.speed
        self.rho = 1 / self.base.sum()
        self.lam = (dS_all * self.speed * self.tau).sum() / S_total
        self.dos = (dS_all / self.speed).sum() / (4 * np.pi**3 * hbar)
        self.v_area = (dS_all * self.speed).sum() / S_total
        self.v_dos = S_total / (dS_all / self.speed).sum()
        self.lz = np.abs(self.v[:, 2]) * self.tau

    def film(self, d):
        cut = 1 - self.lz / d * (1 - np.exp(-d / self.lz))
        return 1 / (self.base * cut).sum()

    def film_slope(self):
        """First-order value of (film rho - bulk rho) * thickness."""
        return self.rho**2 * (self.base * self.lz).sum()


light = Metal(T_LIGHT, T_HEAVY, TAU)
t1h, t2h = T_LIGHT / 2, T_HEAVY / 2
fix_tau = Metal(t1h, t2h, TAU)
fix_lam = Metal(t1h, t2h, TAU * light.v_area / fix_tau.v_area)
fix_mat = Metal(t1h, t2h, TAU * light.dos / fix_tau.dos)
one_sheet = Metal(T_LIGHT, t2h, TAU)
even_path = Metal(T_LIGHT, t2h, path=light.lam)
for metal in (light, fix_tau, fix_lam, fix_mat, one_sheet, even_path):
    assert abs(metal.rho * metal.lam / rholam_law - 1) < 1e-4
assert abs(fix_tau.rho / light.rho - 2) < 1e-8
assert abs(fix_lam.rho / light.rho - 1) < 1e-8
assert abs(fix_mat.rho / light.rho - 4) < 1e-8
dos_prod = [x.rho * x.tau * x.v_dos for x in (light, fix_tau, one_sheet)]
assert abs(dos_prod[1] / dos_prod[0] - 1) < 1e-8
assert dos_prod[2] < 0.95 * dos_prod[0]

# ---- Film: kinetic equation and first-order law ----
lz_rel = 0.37
ode = solve_ivp(lambda z, y: [(1 - y[0]) / lz_rel, y[0]], (0, 1), [0, 0],
                rtol=1e-10, atol=1e-12)
assert abs(ode.y[1, -1] - (1 - lz_rel * (1 - np.exp(-1 / lz_rel)))) < 1e-7
thick = 2e-5
for metal in (light, fix_tau, fix_lam, fix_mat):
    slope = (metal.film(thick) - metal.rho) * thick
    assert abs(slope / light.film_slope() - 1) < 2e-3

# ---- Free-electron control: Drude resistivity times v_F tau ----


def free_product(kF, mass):
    density = kF**3 / (3 * np.pi**2)
    return mass / (density * e**2 * TAU) * (hbar * kF / mass) * TAU


E_FREE = 5.0
kF1 = np.sqrt(2 * m_e * E_FREE * e) / hbar
kF2 = np.sqrt(4 * m_e * E_FREE * e) / hbar
free = [free_product(kF1, m_e), free_product(kF1, 2 * m_e),
        free_product(kF2, 2 * m_e)]
for val, kF in zip(free, (kF1, kF1, kF2)):
    sphere = 4 * np.pi * kF**2
    assert abs(val * e**2 * sphere / (12 * np.pi**3 * hbar) - 1) < 1e-10

# ---- Neglected effects ----
filling = 1 + (volume(C_LIGHT) - volume(abs(C_HEAVY))) / (2 * np.pi)**3
kT = kB * T_USE / e
gamma = hbar / (2 * TAU) / e


def thermal(E):
    f = expit(-E / kT)
    return f, f * (1 - f) / kT


def lifetime(E):
    f = 0.5 - np.arctan(E / gamma) / np.pi
    return f, 2 * gamma**3 / (np.pi * (E**2 + gamma**2)**2)


def product_change(t1, t2, smear, table):
    """Relative change of rho*lambda when the surface is smeared in energy."""
    uu, states, slope_sum = table
    bands = [(t1, -2 * t1 * (uu - C_LIGHT)), (t2, -2 * t2 * (uu - C_HEAVY))]

    def excess(mu):
        n = sum((states * smear(E - mu)[0]).sum() for _, E in bands)
        return n / (2 * np.pi)**3 - filling
    mu = brentq(excess, -0.3, 0.3, xtol=1e-9)
    S = sum(2 * t * (slope_sum * smear(E - mu)[1]).sum() for t, E in bands)
    return S_total * a**2 / S - 1


changes, mesh_shift = [], 0.0
for smear in (thermal, lifetime):
    for t1, t2 in ((T_LIGHT, T_HEAVY), (t1h, t2h)):
        fine = product_change(t1, t2, smear, hist)
        coarse = product_change(t1, t2, smear, hist_coarse)
        mesh_shift = max(mesh_shift, abs(fine - coarse))
        changes.append(fine)
assert max(abs(x) for x in changes) < 0.05
assert mesh_shift < 2e-3

REFLECT = 0.3


def grain_rise(metal):
    """Grain-boundary rise, free-electron sphere, grain size = thickness."""
    al = metal.lam / D_FILM * REFLECT / (1 - REFLECT)
    return metal.rho * (1 / (3 * quad(lambda c: c**3 / (c + al), 0, 1)[0]) - 1)


J = 1e10
field_gain = light.rho * J * light.lam
assert field_gain < 0.01 * kT
S_coarse = area(C_LIGHT, 48) + area(abs(C_HEAVY), 48)
quad_shift = abs(S_coarse / (S_total * a**2) - 1)
assert quad_shift < 1e-4

# ---- Output ----
U = 1e8                               # ohm m to micro-ohm cm
print(f"Lattice constant: {a*1e9:.2f} nm; tau: {TAU*1e15:.0f} fs")
print(f"Hopping light, heavy: {T_LIGHT:.1f}, {T_HEAVY:.1f} eV")
print(f"Level constants c: {C_LIGHT:.1f}, {C_HEAVY:.1f}")
print(f"Area, light sheet: {S1/a**2*1e-18:.1f} nm^-2")
print(f"Area, heavy sheet: {(S_total-S1/a**2)*1e-18:.1f} nm^-2")
print(f"Area, total S: {S_total*1e-18:.1f} nm^-2")
print(f"rho*lambda from S: {rholam_law*1e16:.3f} e-16 ohm m^2")
print(f"  same: {rholam_law*U*1e9:.2f} micro-ohm cm nm")
print(f"Area-mean speed: {light.v_area/1e5:.3f} e5 m/s")
print(f"DOS-mean speed: {light.v_dos/1e5:.3f} e5 m/s")
print("Columns: tau fs | lambda nm | rho micro-ohm cm |")
print("  rho*lambda e-16 ohm m^2 | rho*tau micro-ohm cm fs")
for name, x in (("original", light), ("2m, fixed tau", fix_tau),
                ("2m, fixed lambda", fix_lam),
                ("2m, fixed matrix el.", fix_mat),
                ("heavy sheet only 2m", one_sheet)):
    print(f"{name}: {x.tau*1e15:.2f} | {x.lam*1e9:.3f} | {x.rho*U:.3f} | "
          f"{x.rho*x.lam*1e16:.3f} | {x.rho*x.tau*U*1e15:.1f}")
print("rho*tau*(DOS-mean speed), e-16 ohm m^2:")
print(f"  original {dos_prod[0]*1e16:.3f}, all 2m {dos_prod[1]*1e16:.3f}, "
      f"heavy only {dos_prod[2]*1e16:.3f}")
print(f"Free electrons, E_F = {E_FREE:.1f} eV: rho*lambda, e-16 ohm m^2")
print(f"  m: {free[0]*1e16:.3f}; 2m same density: {free[1]*1e16:.3f}; "
      f"2m same E_F: {free[2]*1e16:.3f}")
print(f"Film, d = {D_FILM*1e9:.0f} nm, diffuse faces, micro-ohm cm:")
for name, x in (("original", light), ("2m, fixed tau", fix_tau),
                ("2m, fixed matrix el.", fix_mat)):
    print(f"  {name}: film {x.film(D_FILM)*U:.3f}, "
          f"rise {(x.film(D_FILM)-x.rho)*U:.3f}, "
          f"first order {x.film_slope()/D_FILM*U:.3f}")
print(f"Uneven cubic speeds, law ratio: {ratio_cubic:.6f}")
print(f"Uniaxial speeds, uniform tau, ratio: {ratio_uniax:.4f}")
print(f"Uniaxial speeds, uniform path, ratio: {ratio_uniax_path:.6f}")
print(f"kT at {T_USE:.0f} K: {kT*1e3:.1f} meV; hbar/(2 tau): "
      f"{gamma*1e3:.1f} meV")
print(f"Thermal change of rho*lambda: m {changes[0]*100:.2f} %, "
      f"2m {changes[1]*100:.2f} %")
print(f"Lifetime change of rho*lambda: m {changes[2]*100:.2f} %, "
      f"2m {changes[3]*100:.2f} %")
print(f"Grain rise (R = {REFLECT:.1f}, {D_FILM*1e9:.0f} nm grains): "
      f"m {grain_rise(light)*U:.2f}, 2m {grain_rise(fix_tau)*U:.2f} "
      "micro-ohm cm")
print(f"Field energy per path at {J*1e-10:.0f} MA/cm^2: "
      f"{field_gain*1e6:.2f} micro-eV")
print(f"Displaced sea vs surface, rel. error: {err_sigma:.1e}")
print(f"Zone-sum area vs surface, rel. error: {err_area:.1e}")
print(f"Surface quadrature shift (48 to 64): {quad_shift:.1e}")
print(f"Zone mesh shift (150 to 200): {mesh_shift*100:.4f} % points")
print("ALL CHECKS PASSED")
```

It prints:

```
Lattice constant: 0.24 nm; tau: 12 fs
Hopping light, heavy: 1.0, 0.4 eV
Level constants c: 1.2, -1.4
Area, light sheet: 1036.1 nm^-2
Area, heavy sheet: 874.6 nm^-2
Area, total S: 1910.7 nm^-2
rho*lambda from S: 8.000 e-16 ohm m^2
  same: 80.00 micro-ohm cm nm
Area-mean speed: 6.782 e5 m/s
DOS-mean speed: 5.396 e5 m/s
Columns: tau fs | lambda nm | rho micro-ohm cm |
  rho*lambda e-16 ohm m^2 | rho*tau micro-ohm cm fs
original: 12.00 | 8.138 | 9.831 | 8.000 | 118.0
2m, fixed tau: 12.00 | 4.069 | 19.661 | 8.000 | 235.9
2m, fixed lambda: 24.00 | 8.138 | 9.831 | 8.000 | 235.9
2m, fixed matrix el.: 6.00 | 2.034 | 39.322 | 8.000 | 235.9
heavy sheet only 2m: 12.00 | 7.105 | 11.259 | 8.000 | 135.1
rho*tau*(DOS-mean speed), e-16 ohm m^2:
  original 6.366, all 2m 6.366, heavy only 4.360
Free electrons, E_F = 5.0 eV: rho*lambda, e-16 ohm m^2
  m: 9.269; 2m same density: 9.269; 2m same E_F: 4.634
Film, d = 20 nm, diffuse faces, micro-ohm cm:
  original: film 12.710, rise 2.879, first order 2.361
  2m, fixed tau: film 22.330, rise 2.669, first order 2.361
  2m, fixed matrix el.: film 41.834, rise 2.511, first order 2.361
Uneven cubic speeds, law ratio: 1.000000
Uniaxial speeds, uniform tau, ratio: 1.0611
Uniaxial speeds, uniform path, ratio: 1.000000
kT at 400 K: 34.5 meV; hbar/(2 tau): 27.4 meV
Thermal change of rho*lambda: m -0.08 %, 2m -0.36 %
Lifetime change of rho*lambda: m 0.31 %, 2m 0.55 %
Grain rise (R = 0.3, 20 nm grains): m 2.47, 2m 2.50 micro-ohm cm
Field energy per path at 1 MA/cm^2: 8.00 micro-eV
Displaced sea vs surface, rel. error: 1.6e-07
Zone-sum area vs surface, rel. error: 1.8e-05
Surface quadrature shift (48 to 64): 1.5e-10
Zone mesh shift (150 to 200): 0.0962 % points
ALL CHECKS PASSED
```
